# Lateral Decay Length of a Thin Channel on Gated Oxide

## Problem

A semiconducting channel of thickness $t_s=0.65$ nm and relative permittivity $\epsilon_s=10$ lies on an oxide of thickness $t_{ox}=10$ nm and relative permittivity $\epsilon_{ox}=3.9$. Below the oxide is a metal gate at fixed potential. A metal contact ends at $x=0$, and the bare channel extends to $x>0$. No electric flux leaves the top face of the bare channel, and the channel is depleted, so it holds no mobile charge.

The contact changes the potential near its edge. Over what length does this change die out along the channel? Find a first estimate by scaling, solve the two-layer model without that approximation, and decide whether the estimate may be used.

Let $y$ run upward from the gate, and let $H=t_{ox}+t_s$ be the height of the top face. Far from the contact the potential depends on $y$ alone. That far potential contains the gate bias and any uniform fixed dopant charge. Subtract it, and call the remainder $\phi(x,y)$. The fixed charge has cancelled, so $\phi$ obeys Laplace's equation in each layer, with $\phi=0$ at the gate and $\partial\phi/\partial y=0$ at the top. Dopants therefore do not affect the decay length sought here.

## First estimate by scaling

Suppose that $\phi$ is uniform across the channel and falls linearly to zero through the oxide. Apply Gauss's law to a slice of channel of length $dx$, with the common factor $\epsilon_0$ dropped:

- The field along the channel is $-\phi'$, so the net flux out of the two side faces is $-\epsilon_s t_s\phi''\,dx$.
- For $\phi>0$ the oxide field points down to the gate with size $\phi/t_{ox}$, so the flux out of the bottom is $\epsilon_{ox}(\phi/t_{ox})\,dx$.
- The flux out of the top is zero.

The slice holds no charge associated with $\phi$, so the sum vanishes:

$$\epsilon_s t_s\,\phi''=\frac{\epsilon_{ox}}{t_{ox}}\,\phi .$$

The decaying solution is $e^{-x/L_0}$ with

$$L_0=\sqrt{\frac{\epsilon_s}{\epsilon_{ox}}\,t_s t_{ox}}=\sqrt{16.67\ \text{nm}^2}=4.08\ \text{nm}.$$

This must be compared with its own assumption. A linear drop through the oxide requires the potential to vary slowly in $x$ over a distance $t_{ox}$, that is, $t_{ox}/L_0\ll1$. Here $t_{ox}/L_0=2.45$. The estimate contradicts the picture from which it came, and the oxide must be treated in two dimensions.

## Exact solution of the two-layer model

**Separation.** Seek solutions $\phi=f(y)e^{-kx}$ with $k=1/L>0$. Since $\partial^2\phi/\partial x^2=k^2\phi$, Laplace's equation gives $f''=-k^2f$ in each layer. With the continuity of $\epsilon f'$ at the interface, both layers are covered by

$$(\epsilon f')'=-k^2\epsilon f,\qquad f(0)=0,\qquad f'(H)=0 .$$

This is a Sturm–Liouville problem. Its solutions $f_n$ form a complete set, so $\phi$ beside the contact is a sum of terms $f_n(y)e^{-k_nx}$. The smallest $k$ gives the longest decay length and governs the potential far from the edge, provided that its amplitude is not zero.

**Oxide.** The general solution is $A\sin ky+C\cos ky$. The gate condition $f(0)=0$ gives $C=0$.

**Channel.** The general solution is $B\cos[k(H-y)]+D\sin[k(H-y)]$. Its derivative is $kB\sin[k(H-y)]-kD\cos[k(H-y)]$, which equals $-kD$ at $y=H$. Zero top flux gives $D=0$.

**Matching.** At $y=t_{ox}$ the distance to the top is $H-y=t_s$. Continuity of $f$ and of $\epsilon f'$ requires

$$A\sin kt_{ox}=B\cos kt_s,$$
$$\epsilon_{ox}A\,k\cos kt_{ox}=\epsilon_sB\,k\sin kt_s .$$

Consider $0<k<\pi/(2t_{ox})$. Because $t_s<t_{ox}$, both $kt_s$ and $kt_{ox}$ lie between 0 and $\pi/2$, where no sine or cosine vanishes. Dividing the second equation by the first gives $\epsilon_{ox}\cot kt_{ox}=\epsilon_s\tan kt_s$, or

$$\tan\frac{t_s}{L}\,\tan\frac{t_{ox}}{L}=\frac{\epsilon_{ox}}{\epsilon_s}. \tag{1}$$

**The right root.** On this interval both tangents increase with $k$, and their product rises from 0 to infinity. It takes the value $\epsilon_{ox}/\epsilon_s$ once. That root is the smallest $k$, and it satisfies

$$L>\frac{2t_{ox}}{\pi}=6.37\ \text{nm}.$$

This bound already excludes 4.08 nm.

**Solving for the number.** Write $r=\epsilon_s/\epsilon_{ox}$. Since $\cot kt_{ox}=\tan(\pi/2-kt_{ox})$ and $\pi/2-kt_{ox}$ lies between 0 and $\pi/2$, equation (1) is equivalent to

$$kt_{ox}=\frac{\pi}{2}-\arctan\!\left(r\tan kt_s\right). \tag{2}$$

This form can be iterated: insert a value of $k$ on the right and read off a new one. The derivative of the new $k$ with respect to the old has size

$$\frac{rt_s}{t_{ox}}\,\frac{1+\tan^2kt_s}{1+r^2\tan^2kt_s}\le\frac{rt_s}{t_{ox}}=\frac{1}{6}\qquad(r>1),$$

so each pass reduces the error at least sixfold. The iteration converges to $k=0.13491$ nm$^{-1}$. Substitution confirms it:

$$\tan(0.08769)\,\tan(1.34908)=0.08792\times4.4361=0.390=\frac{3.9}{10}.$$

The decay length is therefore

$$\boxed{L=7.41\ \text{nm}\approx7.4\ \text{nm}}$$

A discretized form of the vertical problem, diagonalized without use of equation (1), also gives 7.41 nm. The next mode has a decay length of 2.44 nm, so it disappears much sooner.

## Why the estimate fails

Equation (1) shows the sign of the error at once. For $0<u<\pi/2$ one has $\tan u>u$, so $\epsilon_{ox}/\epsilon_s>k^2t_st_{ox}$. Hence $L>L_0$: within this model, for $t_s<t_{ox}$, the estimate is too short. Here it is 45% below the exact value.

The missing physics appears in an energy-like quotient. Multiply $(\epsilon f')'=-k^2\epsilon f$ by $f$ and integrate from 0 to $H$. The boundary terms vanish because $f(0)=0$ and $f'(H)=0$, which leaves

$$k^2=\frac{\int\epsilon f'^2\,dy}{\int\epsilon f^2\,dy}.$$

Multiplying instead by another mode $f_m$ gives $\int\epsilon f_m'f_n'\,dy=k_n^2\int\epsilon f_mf_n\,dy$. Exchanging $m$ and $n$ and subtracting shows that modes with different $k$ are orthogonal with weight $\epsilon$. For a trial function $\sum c_nf_n$ the quotient is thus an average of the $k_n^2$ with positive weights, and it cannot be smaller than the lowest $k^2$.

Take as trial function the profile assumed in the scaling estimate: $f=y/t_{ox}$ in the oxide and $f=1$ in the channel. Then

$$\int\epsilon f'^2dy=\frac{\epsilon_{ox}}{t_{ox}},\qquad
\int\epsilon f^2dy=\epsilon_st_s+\frac{\epsilon_{ox}t_{ox}}{3},$$

and therefore

$$L^2\ge\frac{\epsilon_s}{\epsilon_{ox}}t_st_{ox}+\frac{t_{ox}^2}{3}=16.67+33.33=50.0\ \text{nm}^2,$$

or $L\ge7.07$ nm. The first term is $L_0^2$. The second comes from the lateral field in the oxide, which the scaling estimate omitted. For this profile the oxide contributes $3.9\times10/3=13$ nm to the lateral integral, and the channel contributes $10\times0.65=6.5$ nm. The omitted part is twice the part that was kept.

## The two limits

**Both arguments small.** With $\tan a\tan b=ab\,[1+(a^2+b^2)/3+\dots]$, equation (1) becomes

$$\frac{t_st_{ox}}{L^2}\left[1+\frac{t_s^2+t_{ox}^2}{3L^2}+\dots\right]=\frac{\epsilon_{ox}}{\epsilon_s}.$$

Multiply by $L^2\epsilon_s/\epsilon_{ox}$, so that the prefactor becomes $L_0^2$, and replace $L^2$ by $L_0^2$ inside the small correction:

$$L^2=L_0^2+\frac{t_s^2+t_{ox}^2}{3}+\dots$$

The estimate $L_0$ is good when the second term is much smaller than the first. The ratio of the two is

$$\frac{1}{3r}\left(\frac{t_s}{t_{ox}}+\frac{t_{ox}}{t_s}\right)\ge\frac{2}{3r}.$$

It equals 2.0 in the present case. With these permittivities it cannot fall below 0.26 for any choice of thicknesses, so thinning the oxide does not make $L_0$ accurate by itself. A large permittivity ratio $r$ is also needed.

**Thin channel.** If $kt_s$ and $rkt_s$ are small, the arctangent in equation (2) is approximately $rkt_s$. Then $k(t_{ox}+rt_s)=\pi/2$, or

$$L\approx\frac{2}{\pi}\left(t_{ox}+\frac{\epsilon_s}{\epsilon_{ox}}t_s\right)=7.43\ \text{nm}. \tag{3}$$

The channel acts as an additional oxide thickness $rt_s=1.67$ nm.

For $r>1$ this formula is an upper bound. The function $\tan u/u$ increases on $(0,\pi/2)$, because its derivative has the sign of $2u-\sin2u$. With $a=kt_s$ and $ra<\pi/2$, it follows that $\tan ra>r\tan a$, and so $\arctan(r\tan a)<ra$. If $ra\ge\pi/2$, the same inequality holds because an arctangent is below $\pi/2$. Equation (2) then gives $\pi/2<k(t_{ox}+rt_s)$, which is the stated bound. The exact length thus lies between 7.07 and 7.43 nm, and formula (3) exceeds it by 0.2%.

With the channel thickness and both permittivities held fixed, the oxide thickness changes the lengths as follows, all in nm:

| $t_{ox}$ | Exact | $L_0$ | Formula (3) |
|---:|---:|---:|---:|
| 1 | 1.46 | 1.29 | 1.70 |
| 3 | 2.89 | 2.24 | 2.97 |
| 10 | 7.41 | 4.08 | 7.43 |
| 30 | 20.16 | 7.07 | 20.16 |

For a thick oxide $L$ grows in proportion to $t_{ox}$, while $L_0$ grows as its square root.

## The potential beside a contact

The mode equation fixes the rate of decay but not the amplitude. For the amplitude, let the metal cover the top of the channel at $x<0$ and change its potential by $V$. A numerical solution of Laplace's equation in two dimensions, with zero top flux at $x>0$, gives $\phi/V=0.051$ at mid-channel and $x=20$ nm. The field is singular at the contact edge, so the third digit depends on the mesh: a step of 0.1 nm at the edge gives the 0.0511 listed in the output, and the converged value is 0.0508. Between 20 and 40 nm its decay length is 7.41 nm, as equation (1) requires.

Extrapolating the slow mode back to the edge gives an amplitude $0.0508\,e^{20/7.41}\approx0.75$. Far from the edge, therefore, $\phi\approx0.75\,V e^{-x/L}$. The potential falls to $0.1V$ at $x=L\ln7.5\approx15$ nm, which agrees with the two-dimensional solution.

## What the model leaves out

**Air above the channel.** Zero top flux holds by symmetry if the top face is a mirror plane. An example is a channel of thickness $2t_s=1.3$ nm between two identical oxides and gates, with a symmetric contact. The decay length carries over to that device, but the amplitude depends on the contact shape: a metal abutting the end of the channel gives about $0.81\,V$ and a $0.1V$ distance of 15.5 nm in place of $0.75\,V$ and 15 nm. An open channel has no such symmetry. Flux from the contact's sidewall passes through the air and enters the channel from above.

For a tall sidewall at $V$ above a grounded plane, the air potential is $(2V/\pi)\arctan(y'/x)$, where $y'$ is the height above the plane. The downward field at the plane is $2V/(\pi x)$. Far from the contact this flux crosses the thin dielectric almost vertically and produces at mid-channel

$$\frac{\phi}{V}\approx\frac{2}{\pi x}\left(\frac{t_{ox}}{\epsilon_{ox}}+\frac{t_s}{2\epsilon_s}\right).$$

At $x=100$ nm this gives 0.0165, and the two-dimensional solution with air gives 0.0169. The tail is algebraic, so no single decay length describes the open channel at large $x$. At 20 nm the air raises $\phi/V$ from 0.051 to 0.13, and the distance to $0.1V$ grows from 15 to 24 nm. These values assume a sidewall much higher than $x$. A lower metal gives a smaller potential, since replacing metal at $V$ by air cannot raise the potential elsewhere, but the tail does not vanish, because the top face of the metal also sends flux through the air. For a long metal of negligible height the far field at the plane is $V/(\pi x)$, half the value above, and the distance to $0.1V$ is about 20 nm.

**Anisotropy.** Let the channel have permittivity $\epsilon_p$ in its plane and $\epsilon_n$ normal to it. Then $\epsilon_nf''=-k^2\epsilon_pf$, so the wave number across the channel is $q=k\sqrt{\epsilon_p/\epsilon_n}$. The flux contains $\epsilon_nq=k\sqrt{\epsilon_p\epsilon_n}$, and matching gives

$$\sqrt{\epsilon_p\epsilon_n}\,\tan\!\left(kt_s\sqrt{\epsilon_p/\epsilon_n}\right)\tan kt_{ox}=\epsilon_{ox}.$$

With the rough values $\epsilon_p=15$ and $\epsilon_n=6$, $L=7.92$ nm, an increase of 7%. Almost all of this comes from raising the in-plane value from 10 to 15. For a thin channel the factor multiplying $\tan kt_{ox}$ is close to $\epsilon_pkt_s$, so $\epsilon_n$ nearly drops out: an isotropic permittivity of 15 gives 7.91 nm, and $\epsilon_p=10$ with $\epsilon_n=6$ gives 7.41 nm.

**Mobile carriers.** Suppose that the channel holds a nondegenerate electron density $n$ per unit area. A small $\phi$ changes the charge density by $-e^2n\phi/(t_sk_BT)$, where $k_B$ is Boltzmann's constant. The channel equation becomes $f''=-(k^2-\kappa^2)f$ with $\kappa^2=e^2n/(\epsilon_0\epsilon_st_sk_BT)$. Matching now reads

$$\epsilon_sq\tan qt_s=\epsilon_{ox}k\cot kt_{ox},\qquad q^2=k^2-\kappa^2 .$$

When $\kappa>k$, as at the two higher densities below, $q$ is imaginary and $q\tan qt_s$ becomes $-|q|\tanh|q|t_s$; for large $n$ the length approaches $t_{ox}/\pi=3.18$ nm. At 300 K, $L$ is 6.88 nm for $n=10^{10}$ cm$^{-2}$, 4.87 nm for $10^{11}$ cm$^{-2}$ and 3.40 nm for $10^{12}$ cm$^{-2}$. These values require $|\phi|$ to be small compared with $k_BT/e=25.9$ mV. The value of 7.4 nm therefore belongs to a depleted channel, with $n$ well below $10^{10}$ cm$^{-2}$ if an accuracy of a few per cent is wanted. Near the edge the local density is $n\,e^{e\phi/k_BT}$, so the sign and size of $V$ matter for the profile there. With this nonlinear density, $V=+0.25$ V and a far density of $10^{9}$ cm$^{-2}$ shorten the $0.1V$ distance from about 15 to 13 nm, while $V=-0.3$ V at $10^{11}$ cm$^{-2}$ lengthens it from the linear value of about 8 nm to 11 nm.

**Comparison with a real device.** The parameters are roughly those of monolayer MoS$_2$ on SiO$_2$, with one scalar permittivity standing for an anisotropic layer. Since the in-plane value controls $L$, the zero-flux length for the rough constants above is 7.9 nm rather than 7.4 nm. In a back-gated device with a bare top surface, the zero-flux condition does not hold. For a depleted channel beside the tall contact considered here, the air moves the $0.1V$ distance by about 60%, far more than the anisotropy moves $L$. Screening by carriers shortens $L$. Its effect matches that of the anisotropy in size near $10^{10}$ cm$^{-2}$ (7%) and exceeds it at higher densities (34% at $10^{11}$ cm$^{-2}$ and 54% at $10^{12}$ cm$^{-2}$). These lengths are for zero top flux; with air above, carriers reduce the algebraic tail but do not remove it. The numerical output below gives the main values.

## Calculated quantities

```
Channel: thickness 0.65 nm, permittivity 10.0
Oxide: thickness 10.0 nm, permittivity 3.9
Permittivity ratio e_ox/e_s: 0.3900
Decay length from root equation: 7.4125 nm
Decay length from diagonalization: 7.4125 nm
Root k: 0.13491 1/nm
t_s/L: 0.08769 rad, t_ox/L: 1.34908 rad
tan(t_s/L): 0.08792
tan(t_ox/L): 4.4361
Product of tangents: 0.39000
Lower bound 2*t_ox/pi: 6.3662 nm
Thin-oxide estimate: 4.0825 nm
Exact/thin-oxide ratio: 1.816
t_ox/(thin-oxide estimate): 2.449 rad
Thin-channel formula: 7.4272 nm
Second mode decay length: 2.438 nm
L^2 expansion, first term: 16.667 nm^2
L^2 expansion, second term: 33.474 nm^2
Second/first term: 2.008
Oxide nm | exact nm | thin-oxide nm | thin-channel nm
1 | 1.460 | 1.291 | 1.698
3 | 2.886 | 2.236 | 2.971
10 | 7.412 | 4.082 | 7.427
30 | 20.158 | 7.071 | 20.160
2D decay length, 20 to 40 nm, no top flux: 7.4127 nm
x nm | phi/V no top flux | phi/V with air
5 | 0.4011 | 0.4836
10 | 0.1986 | 0.2922
20 | 0.0511 | 0.1306
40 | 0.0034 | 0.0487
Distance to phi/V = 0.1, no top flux: 15.04 nm
Distance to phi/V = 0.1, with air: 24.17 nm
Air tail phi/V at 100 nm, 2D solution: 0.01685
Air tail phi/V at 100 nm, formula: 0.01653
Rough in-plane, out-of-plane permittivity: 15.0, 6.0
Decay length with anisotropy: 7.916 nm
Thermal voltage at 300 K: 25.85 mV
Carrier density cm^-2 | decay length nm
1e+09 | 7.353
1e+10 | 6.884
1e+11 | 4.866
1e+12 | 3.399
```
